**Berreman absorption of a thin polar film: formula against full Maxwell solution**

To first order in d, a film of thickness d and permittivity eps on an ideal mirror absorbs the fraction A = 4 k0 d (sin²θ/cosθ) Im(−1/eps) of p-polarised light, where k0 = ω/c and θ is the angle of incidence from vacuum. The program solves the interface conditions of the layer stack numerically and asserts that a 0.01 nm film follows this law at five photon energies. It also asserts the peak position, the first-order area and the radiative broadening of the line, the cubic thickness laws for the in-plane losses, and the first-order absorption of a free-standing film. A separate eigenvalue calculation of the lattice motion asserts that vibration along the normal has the LO frequency and in-plane vibration the TO frequency. For a 5 nm film with rough hafnia-like parameters at 70°, the output shows a peak absorption of 0.061 at 0.080 eV on an ideal mirror. On thick TaN the reflectance dip is 0.041, and on a 10 nm TaN layer over silicon it falls to 0.008. The remaining lines size other neglected effects, including mode splitting, beam spread and temperature-dependent damping.

## Program and output

```python
"""Berreman absorption of a thin polar film.
Result under test: to first order in d, a film of thickness d on an ideal
mirror absorbs, for
p-polarised light at angle theta from vacuum,
    A = 4 k0 d sin(theta)^2/cos(theta) Im(-1/eps),   k0 = omega/c,
which peaks at the longitudinal optical (LO) energy and not at the
transverse (TO) one. eps is the film permittivity; time factor exp(-i w t).
The reference side solves the full Maxwell boundary problem of the stack.
Energies in eV, lengths in nm; fields in Gaussian form (E and H alike).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eig
from scipy.optimize import brentq, minimize_scalar

HBARC = sc.hbar * sc.c / sc.e * 1e9      # eV nm
EPS_INF, EPS_STATIC = 4.0, 16.0          # rough, hafnia-like oxide
E_TO, GAMMA = 0.040, 0.005               # eV
THICK, ANGLE = 5.0, np.radians(70.0)     # nm, rad
RESISTIVITY = 2.0e-6                     # ohm m, rough value for TaN
E_LO = E_TO * np.sqrt(EPS_STATIC / EPS_INF)
MIRROR = -1e16                           # lossless, nearly perfect reflector


def eps_film(energy, gamma=GAMMA):
    """Lorentz oscillator built from its static strength."""
    return EPS_INF + (EPS_STATIC - EPS_INF) * E_TO**2 / (
        E_TO**2 - energy**2 - 1j * gamma * energy)


def eps_tan(energy, tau=0.0):
    """Metal permittivity from dc resistivity and relaxation time tau (s)."""
    omega = energy * sc.e / sc.hbar
    return 1 + 1j / (RESISTIVITY * sc.epsilon_0 * omega * (1 - 1j * omega * tau))


def stack(energy, angle, eps, thick, pol="p"):
    """Solve all interface conditions; eps includes both outer media.
    Losses and fields are reported for the first inner layer."""
    eps = np.array(eps, dtype=complex)
    k0 = energy / HBARC
    q = k0 * np.sqrt(eps[0]) * np.sin(angle)
    kz = np.sqrt(eps * k0**2 - q**2)
    kz = np.where(kz.imag < 0, -kz, kz)
    n = len(eps)
    unit_y = np.array([0, 1, 0], dtype=complex)

    def wave(j, sign):
        k = np.array([q, 0, sign * kz[j]])
        if pol == "p":
            return -np.cross(k, unit_y) / (k0 * eps[j]), unit_y
        return unit_y, np.cross(k, unit_y) / k0

    def tangential(j, sign):
        e, h = wave(j, sign)
        return np.array([e[0], h[1]] if pol == "p" else [e[1], h[0]])

    def flux(j):
        e, h = wave(j, 1)
        return (e[0] * np.conj(h[1]) - e[1] * np.conj(h[0])).real

    phase = [1.0] + [np.exp(1j * kz[j] * thick[j - 1]) for j in range(1, n - 1)]
    matrix = np.zeros((2 * n - 2, 2 * n - 2), dtype=complex)
    rhs = np.zeros(2 * n - 2, dtype=complex)
    for i in range(n - 1):
        rows = slice(2 * i, 2 * i + 2)
        matrix[rows, 2 * i] += tangential(i, -1)
        if i == 0:
            rhs[rows] = -tangential(0, 1)
        else:
            matrix[rows, 2 * i - 1] += tangential(i, 1) * phase[i]
        matrix[rows, 2 * i + 1] -= tangential(i + 1, 1)
        if i + 1 < n - 1:
            matrix[rows, 2 * i + 2] -= tangential(i + 1, -1) * phase[i + 1]
    amp = np.linalg.solve(matrix, rhs)
    out = {"r": amp[0], "R": abs(amp[0])**2,
           "T": abs(amp[-1])**2 * flux(n - 1) / flux(0)}
    if n > 2:
        d = thick[0]
        forward, backward = wave(1, 1)[0], wave(1, -1)[0]

        def field(z):
            return (amp[1] * forward * np.exp(1j * kz[1] * z)
                    + amp[2] * backward * np.exp(1j * kz[1] * (d - z)))

        nodes, weights = np.polynomial.legendre.leggauss(8)
        out["loss"] = sum(0.5 * d * w * abs(field(0.5 * d * (x + 1)))**2
                          for x, w in zip(nodes, weights)) \
            * k0 * eps[1].imag / flux(0)
        outside = wave(0, 1)[0] + amp[0] * wave(0, -1)[0]
        if pol == "p" and abs(outside[2]) > 0:
            out["Ez_ratio"] = abs(field(0.5 * d)[2] / outside[2])
    return out


def mirror_film(energy, angle=ANGLE, pol="p", d=THICK):
    return stack(energy, angle, [1, eps_film(energy), MIRROR], [d], pol)


def dip(energy, angle=ANGLE, pol="p", under=None, under_d=()):
    """Reflectance without the film minus reflectance with it."""
    under = [eps_tan(energy)] if under is None else under
    bare = stack(energy, angle, [1] + under, list(under_d), pol)["R"]
    return bare - stack(energy, angle, [1, eps_film(energy)] + under,
                        [THICK] + list(under_d), pol)["R"]


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


sin2, cos1 = np.sin(ANGLE)**2, np.cos(ANGLE)
geometry = sin2 / cos1
rad_width = THICK / HBARC * geometry * (E_LO**2 - E_TO**2) / EPS_INF


def berreman(energy, gamma=GAMMA, d=THICK):
    return 4 * energy / HBARC * d * geometry * (-1 / eps_film(energy, gamma)).imag


# Lattice motion with its own field: D_z = 0 across the film, E = 0 along it.
coupling = np.sqrt((EPS_STATIC - EPS_INF) * E_TO**2)
modes = {}
for name, constraint in (("normal", [coupling, 0, EPS_INF]), ("plane", [0, 0, 1])):
    dynamics = np.array([[0, 1, 0], [-E_TO**2, -GAMMA, coupling], constraint])
    values = eig(dynamics, np.diag([1.0, 1.0, 0.0]), right=False)
    values = values[np.isfinite(values)]
    values = values[abs(values) < 1]
    assert len(values) == 2
    modes[name] = abs(values[0])
assert close(modes["normal"], E_LO, 1e-8)
assert close(modes["plane"], E_TO, 1e-8)

# First-order law against the full solution, for a very thin film.
for energy in (0.03, E_TO, 0.06, E_LO, 0.10):
    exact = 1 - mirror_film(energy, d=0.01)["R"]
    assert close(exact, berreman(energy, d=0.01), 1e-3)

# Line shape: position, first-order area independent of damping, radiative width.
first_peak = minimize_scalar(lambda e: -berreman(e), bounds=(0.07, 0.09),
                             method="bounded", options={"xatol": 1e-10}).x
assert close(first_peak, E_LO, 1e-6)
for gamma in (0.002, GAMMA):
    area = quad(lambda e: berreman(e, gamma), 0, 0.2, points=[E_LO], limit=300)[0]
    area += quad(lambda e: berreman(e, gamma), 0.2, np.inf, limit=300)[0]
    assert close(area, 2 * np.pi * rad_width, 1e-5)


def mirror_absorption(energy):
    return 1 - mirror_film(energy)["R"]


full_peak = minimize_scalar(lambda e: -mirror_absorption(e), bounds=(0.07, 0.09),
                            method="bounded", options={"xatol": 1e-10}).x
height = mirror_absorption(full_peak)
upper = brentq(lambda e: mirror_absorption(e) - height / 2, full_peak, 0.09)
lower = brentq(lambda e: mirror_absorption(e) - height / 2, 0.07, full_peak)
resummed = 4 * GAMMA * rad_width / (GAMMA + rad_width)**2
assert abs(full_peak - E_LO) < 1e-5
assert close(height, resummed, 1e-3)
assert close(upper - lower, GAMMA + rad_width, 2e-3)

# Which field component does the work, and the cubic in-plane losses.
at_lo, at_to = mirror_film(E_LO), mirror_film(E_TO)
s_to = mirror_film(E_TO, pol="s")
assert at_lo["loss"][2] > 0.999 * at_lo["loss"].sum()
for result, energy in ((at_lo, E_LO), (at_to, E_TO)):
    assert close(result["loss"].sum(), 1 - result["R"], 1e-5)
    assert close(result["Ez_ratio"], abs(1 / eps_film(energy)), 1e-3)
cubic = 4 / 3 * (E_TO / HBARC * THICK)**3 * eps_film(E_TO).imag
assert close(1 - s_to["R"], cubic * cos1, 1e-3)
assert close(at_to["loss"][0],
             cubic * abs(1 - sin2 / eps_film(E_TO))**2 / cos1, 1e-3)

# Free-standing film: both lines appear.
for energy in (E_TO, E_LO):
    eps = eps_film(energy)
    path = energy / HBARC * 0.01
    for pol, expected in (
            ("p", path * (cos1 * eps.imag + geometry * (-1 / eps).imag)),
            ("s", path * eps.imag / cos1)):
        res = stack(energy, ANGLE, [1, eps, 1], [0.01], pol)
        assert close(1 - res["R"] - res["T"], expected, 1e-3)

# First-order reflection amplitude on a real metal: error must fall as d^2.
k0 = E_LO / HBARC
metal, oxide = eps_tan(E_LO), eps_film(E_LO)
z_metal = np.sqrt(metal - sin2) / metal
bare = stack(E_LO, ANGLE, [1, metal], [])
errors = []
for d in (0.2, 0.1):
    change = 2j * cos1 * k0 * d * (1 - sin2 / oxide - oxide * z_metal**2) \
        / (cos1 + z_metal)**2
    exact = stack(E_LO, ANGLE, [1, oxide, metal], [d])["r"] - bare["r"]
    errors.append(abs(exact - change))
assert 3.8 < errors[0] / errors[1] < 4.2

# Film on TaN.
coated = stack(E_LO, ANGLE, [1, oxide, metal], [THICK])
assert close(coated["loss"].sum() + coated["T"], 1 - coated["R"], 1e-8)
dip_lo, dip_to = dip(E_LO), dip(E_TO)
tan_peak = minimize_scalar(lambda e: -dip(e), bounds=(0.07, 0.09),
                           method="bounded", options={"xatol": 1e-9}).x
assert abs(tan_peak - E_LO) < GAMMA / 4
assert abs(dip_to) < 0.1 * dip_lo
assert abs(dip(E_LO, pol="s")) < 0.1 * dip_lo

# Sizes of neglected effects.
dip_relax = dip(E_LO, under=[eps_tan(E_LO, 1e-15)])
dip_500 = dip(E_LO, under=[metal, 11.7], under_d=[500.0])
dip_10 = dip(E_LO, under=[metal, 11.7], under_d=[10.0])
dip_interface = dip(E_LO, under=[3.0, metal], under_d=[1.0])
dip_spread = np.mean([dip(E_LO, np.radians(a)) for a in np.linspace(65, 75, 21)])


def two_mode_loss(energy):
    eps = EPS_INF + sum(6.0 * t**2 / (t**2 - energy**2 - 1j * GAMMA * energy)
                        for t in (0.030, 0.045))
    return 4 * energy / HBARC * THICK * geometry * (-1 / eps).imag


two_peak = minimize_scalar(lambda e: -two_mode_loss(e), bounds=(0.06, 0.10),
                           method="bounded").x
confinement = sc.hbar / sc.e * 3000.0 * np.pi / (THICK * 1e-9)
dispersion_shift = confinement**2 / (2 * E_LO)


def decay_factor(temperature):
    """Damping by decay into two phonons of half the energy."""
    return 1 / np.tanh(E_LO * sc.e / (4 * sc.k * temperature))


print(f"film thickness: {THICK:.1f} nm = {10 * THICK:.0f} angstrom")
print(f"angle of incidence: {np.degrees(ANGLE):.0f} deg")
print(f"eps_inf, eps_static: {EPS_INF:.1f}, {EPS_STATIC:.1f}")
print(f"TO energy, damping: {E_TO:.3f}, {GAMMA:.3f} eV")
print(f"LO energy: {E_LO:.4f} eV = {E_LO * sc.e / (sc.h * sc.c) / 100:.0f} cm^-1")
print(f"lattice mode, normal / in-plane: {modes['normal']:.4f} / {modes['plane']:.4f} eV")
print(f"k0*d at LO: {k0 * THICK:.3e}")
print(f"sin^2/cos: {geometry:.4f}")
print(f"eps at LO: {oxide.real:.4f} + {oxide.imag:.4f} i")
print(f"eps at TO: {eps_film(E_TO).real:.2f} + {eps_film(E_TO).imag:.2f} i")
print(f"Im(-1/eps) at LO / TO: {(-1 / oxide).imag:.4f} / {(-1 / eps_film(E_TO)).imag:.5f}")
print("-- ideal mirror, p light --")
print(f"first-order peak absorption: {berreman(E_LO):.5f}")
print(f"with radiative damping: {resummed:.5f}")
print(f"full solution, peak: {height:.5f} at {full_peak:.5f} eV")
print(f"radiative width: {rad_width:.3e} eV")
print(f"full width at half height: {upper - lower:.5f} eV")
print(f"first-order area: {2 * np.pi * rad_width:.3e} eV")
print(f"E_z inside/outside at LO / TO: {at_lo['Ez_ratio']:.3f} / {at_to['Ez_ratio']:.5f}")
print(f"loss by E_z / E_x at LO: {at_lo['loss'][2]:.3e} / {at_lo['loss'][0]:.3e}")
print(f"loss by E_z / E_x at TO: {at_to['loss'][2]:.3e} / {at_to['loss'][0]:.3e}")
print(f"s-light absorption at TO: {1 - s_to['R']:.3e}")
print("-- free-standing film, p light: absorption at TO / LO --")
for degrees in (0, 70):
    vals = []
    for energy in (E_TO, E_LO):
        res = stack(energy, np.radians(degrees), [1, eps_film(energy), 1], [THICK])
        vals.append(1 - res["R"] - res["T"])
    print(f"{degrees} deg: {vals[0]:.5f} / {vals[1]:.5f}")
print("-- film on opaque TaN --")
print(f"TaN resistivity: {RESISTIVITY * 1e8:.0f} microohm cm")
print(f"TaN eps at LO: {metal.real:.1f} + {metal.imag:.1f} i")
print(f"TaN field depth at LO: {1 / (k0 * np.sqrt(metal - sin2).imag):.0f} nm")
print(f"reflectance at LO, bare / coated: {bare['R']:.5f} / {coated['R']:.5f}")
print(f"p dip at LO / TO: {dip_lo:.5f} / {dip_to:.5f}")
print(f"s dip at LO / TO: {dip(E_LO, pol='s'):.2e} / {dip(E_TO, pol='s'):.2e}")
print(f"loss in film at LO: {coated['loss'].sum():.5f}")
print(f"change of loss in TaN at LO: {coated['T'] - bare['T']:.5f}")
print(f"energy of deepest dip: {tan_peak:.5f} eV")
for degrees in (0, 30, 50, 85):
    print(f"p dip at LO, {degrees} deg: {dip(E_LO, np.radians(degrees)):.5f}")
print("-- neglected effects (p dip at LO unless stated) --")
print(f"TaN relaxation time 1 fs: {dip_relax:.5f}")
print(f"TaN 500 nm on silicon (eps 11.7): {dip_500:.5f}")
print(f"TaN 10 nm on silicon (eps 11.7): {dip_10:.5f}")
print(f"1 nm interfacial layer, eps 3: {dip_interface:.5f}")
print(f"beam spread 65 to 75 deg: {dip_spread:.5f}")
print("two modes, TO 0.030 and 0.045 eV, strength 6 each, mirror:")
print(f"  upper peak {two_mode_loss(two_peak):.5f} at {two_peak:.4f} eV")
print(f"dispersion shift (3000 m/s): {dispersion_shift:.1e} eV")
print(f"damping ratio 400 K / 300 K: {decay_factor(400) / decay_factor(300):.3f}")
print("verified")
```

Printed output:

```
film thickness: 5.0 nm = 50 angstrom
angle of incidence: 70 deg
eps_inf, eps_static: 4.0, 16.0
TO energy, damping: 0.040, 0.005 eV
LO energy: 0.0800 eV = 645 cm^-1
lattice mode, normal / in-plane: 0.0800 / 0.0400 eV
k0*d at LO: 2.027e-03
sin^2/cos: 2.5818
eps at LO: 0.0276 + 0.3310 i
eps at TO: 4.00 + 96.00 i
Im(-1/eps) at LO / TO: 3.0000 / 0.01040
-- ideal mirror, p light --
first-order peak absorption: 0.06280
with radiative damping: 0.06088
full solution, peak: 0.06087 at 0.08000 eV
radiative width: 7.850e-05 eV
full width at half height: 0.00508 eV
first-order area: 4.932e-04 eV
E_z inside/outside at LO / TO: 3.010 / 0.01041
loss by E_z / E_x at LO: 6.087e-02 / 7.945e-08
loss by E_z / E_x at TO: 1.088e-04 / 3.894e-07
s-light absorption at TO: 4.558e-08
-- free-standing film, p light: absorption at TO / LO --
0 deg: 0.08848 / 0.00067
70 deg: 0.03223 / 0.01569
-- film on opaque TaN --
TaN resistivity: 200 microohm cm
TaN eps at LO: 1.0 + 464.6 i
TaN field depth at LO: 162 nm
reflectance at LO, bare / coated: 0.68245 / 0.64112
p dip at LO / TO: 0.04133 / 0.00006
s dip at LO / TO: -5.66e-06 / 7.16e-06
loss in film at LO: 0.05041
change of loss in TaN at LO: -0.00908
energy of deepest dip: 0.08002 eV
p dip at LO, 0 deg: -0.00002
p dip at LO, 30 deg: 0.00599
p dip at LO, 50 deg: 0.01786
p dip at LO, 85 deg: 0.05442
-- neglected effects (p dip at LO unless stated) --
TaN relaxation time 1 fs: 0.04219
TaN 500 nm on silicon (eps 11.7): 0.04127
TaN 10 nm on silicon (eps 11.7): 0.00767
1 nm interfacial layer, eps 3: 0.04132
beam spread 65 to 75 deg: 0.04160
two modes, TO 0.030 and 0.045 eV, strength 6 each, mirror:
  upper peak 0.05677 at 0.0782 eV
dispersion shift (3000 m/s): 9.6e-06 eV
damping ratio 400 K / 300 K: 1.241
verified
```
